# Band Velocity with an Ultrasoft Projector in One Dimension: verification in Python

```python
"""
Band velocity for a generalized (ultrasoft) eigenproblem H_k u = eps S_k u:
    d eps/dk = <u| dH_k/dk - eps dS_k/dk |u>,   <u|S_k|u> = 1 over one cell.
One-dimensional crystal, period a, local potential V(x) = -2 V1 cos(2 pi x/a),
one normalized Gaussian projector beta of width w per cell, strength D in H
and q in S.  kappa = k + G; b = plane-wave form factor of beta; c = plane-wave
coefficients of u; B = <beta_k|u>; Bdot = <d beta_k/dk|u>.
Energies in eV, lengths in angstrom, so d eps/dk is in eV angstrom.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20      # eV angstrom^2
TO_KM_S = const.e * 1e-10 / const.hbar / 1e3              # eV angstrom -> km/s
a, V1, w, D, q = 4.0, 1.0, 0.6, -2.0, 0.6
NMAX = 12


def kappas(k, nmax=NMAX):
    return k + 2 * np.pi * np.arange(-nmax, nmax + 1) / a


def form_factor(kappa):
    b = np.sqrt(2) * np.pi**0.25 * np.sqrt(w / a) * np.exp(-(kappa * w)**2 / 2)
    return b, -kappa * w**2 * b


def solve(k, nmax=NMAX, shift=0.0):
    """Bands and S-normalized vectors; shift raises the potential everywhere."""
    kappa = kappas(k, nmax)
    b, _ = form_factor(kappa)
    m = len(kappa)
    local = shift * np.eye(m) - V1 * (np.eye(m, k=1) + np.eye(m, k=-1))
    H = (np.diag(HBAR2_M * kappa**2 / 2) + local
         + (D + shift * q) * np.outer(b, b))
    S = np.eye(m) + q * np.outer(b, b)
    return eigh(H, S)


def velocity(k, band, nmax=NMAX, shift=0.0):
    """Energy and the three parts: momentum, D part of dH, -eps dS part."""
    energies, vectors = solve(k, nmax, shift)
    eps, c = energies[band], vectors[:, band]
    kappa = kappas(k, nmax)
    b, db = form_factor(kappa)
    B, Bdot = b @ c, db @ c
    return eps, np.array([HBAR2_M * np.sum(kappa * c**2),
                          2 * (D + shift * q) * B * Bdot,
                          -2 * eps * q * B * Bdot])


def slope(k, band, nmax=NMAX, h=2e-3):
    """Numerical derivative of the eigenvalue alone."""
    e = [solve(k + j * h, nmax)[0][band] for j in (-2, -1, 1, 2)]
    return (e[0] - 8 * e[1] + 8 * e[2] - e[3]) / (12 * h)


# Form factor and its k derivative against quadrature of the projector
dy = 0.01
y = np.arange(-600, 601) * dy


def beta(x):
    return (np.pi * w**2)**-0.25 * np.exp(-x**2 / (2 * w**2))


for kap in (-2.3, 0.5, 1.7):
    wave = beta(y) * np.exp(-1j * kap * y) / np.sqrt(a)
    b, db = form_factor(kap)
    assert abs(np.sum(wave) * dy - b) < 1e-10
    assert abs(np.sum(-1j * y * wave) * dy - db) < 1e-10

# Velocity formula against the slope of the eigenvalue, three bands, several k
for band in range(3):
    for k in (0.13, 0.31, 0.5, 0.66):
        assert abs(velocity(k, band)[1].sum() - slope(k, band)) < 1e-5

# Worked state: second band at k0
k0, band0 = 0.5, 1
eps0, parts0 = velocity(k0, band0)
v0, fd0 = parts0.sum(), slope(k0, band0)
kap0 = kappas(k0)
c0 = solve(k0)[1][:, band0]
c0 = c0 * np.sign(c0[np.argmax(abs(c0))])
b0, db0 = form_factor(kap0)
B0, Bdot0 = b0 @ c0, db0 @ c0


def psi(x):
    return np.exp(1j * np.multiply.outer(x, kap0)) @ c0 / np.sqrt(a)


# The Bloch state solves the original real-space equation, projectors summed
# cell by cell with each overlap integrated on its own
x = np.linspace(0, a, 41)
h = 0.01
second = (-psi(x + 2*h) + 16*psi(x + h) - 30*psi(x)
          + 16*psi(x - h) - psi(x - 2*h)) / (12 * h**2)
nonlocal_sum = np.zeros(len(x), complex)
for cell in range(-4, 6):
    overlap = np.sum(beta(y) * psi(y + cell * a)) * dy
    nonlocal_sum += beta(x - cell * a) * overlap
residual = (-HBAR2_M / 2 * second - 2 * V1 * np.cos(2*np.pi*x/a) * psi(x)
            + D * nonlocal_sum - eps0 * (psi(x) + q * nonlocal_sum))
max_residual = np.max(abs(residual))
assert max_residual < 1e-5

# Real-space velocity, and its independence of the origin of x
xc = np.arange(400) * a / 400
first = (psi(xc - 2*h) - 8*psi(xc - h) + 8*psi(xc + h) - psi(xc + 2*h)) / (12*h)
momentum = np.real(np.sum(np.conj(psi(xc)) * -1j * first) * a / 400) * HBAR2_M
B_real = np.sum(beta(y) * psi(y)) * dy
real_space = []
for origin in (0.0, 1.7):
    X = np.sum(beta(y) * (y - origin) * psi(y)) * dy
    real_space.append(momentum
                      - 2 * (D - eps0 * q) * np.imag(np.conj(B_real) * X))
assert max(abs(v - fd0) for v in real_space) < 1e-5

# Leaving out the dS part, or both projector parts, misses the true slope
no_dS = parts0[:2].sum()
assert abs(parts0[0] - fd0) > 0.1
assert abs(no_dS - fd0) > 0.05

# Potential raised everywhere: the two projector parts move, the sum does not
C = 5.0
eps_s, parts_s = velocity(k0, band0, shift=C)
assert abs(eps_s - eps0 - C) < 1e-8
assert abs(parts_s.sum() - v0) < 1e-8
assert abs(parts_s[1] - parts0[1]) > 0.05

# Integrated velocity gives the band-energy difference; zero at zone ends
k_edge = np.pi / a
nodes, weights = np.polynomial.legendre.leggauss(40)
k_nodes = (nodes + 1) * k_edge / 2
rise = []
for band in range(2):
    integral = sum(wt * velocity(k, band)[1].sum()
                   for wt, k in zip(weights, k_nodes)) * k_edge / 2
    difference = solve(k_edge)[0][band] - solve(0.0)[0][band]
    assert abs(integral - difference) < 1e-7
    rise.append((integral, difference))
    for k in (0.0, k_edge):
        assert abs(velocity(k, band)[1].sum()) < 1e-7

# Exact derivative even in a very small fixed basis
eps3, parts3 = velocity(k0, band0, nmax=1)
fd3 = slope(k0, band0, nmax=1)
assert abs(parts3.sum() - fd3) < 1e-5

print(f"hbar^2/m = {HBAR2_M:.5f} eV angstrom^2")
print(f"a = {a} angstrom, w = {w} angstrom, V1 = {V1} eV, D = {D} eV, q = {q}")
print(f"plane waves: {2*NMAX+1}; zone boundary pi/a = {k_edge:.5f} 1/angstrom")
print(f"Worked state: band {band0+1}, k = {k0} 1/angstrom")
print("n, kappa (1/angstrom), c, b, db/dk (angstrom):")
for n in range(-3, 4):
    i = n + NMAX
    print(f" {n:2d} {kap0[i]:9.5f} {c0[i]:9.5f} {b0[i]:8.5f} {db0[i]:9.5f}")
print(f"eps = {eps0:.5f} eV")
print(f"B = {B0:.5f}, Bdot = {Bdot0:.5f} angstrom")
print(f"sum of c^2 = {np.sum(c0**2):.5f}, q B^2 = {q*B0**2:.5f}")
print(f"D - eps q = {D - eps0*q:.5f} eV")
print(f"momentum part        = {parts0[0]:.5f} eV angstrom")
print(f"D part of dH/dk      = {parts0[1]:.5f} eV angstrom")
print(f"-eps dS/dk part      = {parts0[2]:.5f} eV angstrom")
print(f"velocity, formula    = {v0:.5f} eV angstrom")
print(f"slope of eigenvalue  = {fd0:.5f} eV angstrom")
print(f"real-space velocity  = {real_space[0]:.5f} eV angstrom")
print(f"same, origin moved 1.7 angstrom = {real_space[1]:.5f} eV angstrom")
print(f"velocity / hbar      = {v0*TO_KM_S:.1f} km/s")
print(f"without dS/dk        = {no_dS:.5f} eV angstrom")
print(f"largest real-space residual = {max_residual:.1e} eV angstrom^-1/2")
print(f"Potential raised by {C} eV: eps = {eps_s:.5f} eV, "
      f"D = {D + C*q:.2f} eV")
print(f" momentum, D, -eps dS parts = {parts_s[0]:.5f}, {parts_s[1]:.5f}, "
      f"{parts_s[2]:.5f} eV angstrom")
print(f" sum = {parts_s.sum():.5f}, without dS/dk = {parts_s[:2].sum():.5f} "
      "eV angstrom")
print("band, k (1/angstrom), eps (eV), momentum part, projector part,")
print("  velocity, slope of eigenvalue (eV angstrom):")
for band in range(2):
    for k in (0.2, 0.5, 0.7):
        e, p = velocity(k, band)
        print(f" {band+1} {k:.1f} {e:9.5f} {p[0]:9.5f} {p[1]+p[2]:9.5f} "
              f"{p.sum():9.5f} {slope(k, band):9.5f}")
for band, (integral, difference) in enumerate(rise):
    print(f"band {band+1}: integral of velocity from 0 to pi/a = "
          f"{integral:.5f} eV, energy difference = {difference:.5f} eV")
print(f"Three plane waves, band {band0+1}, k = {k0} 1/angstrom: "
      f"eps = {eps3:.5f} eV")
print(f" formula = {parts3.sum():.5f}, slope = {fd3:.5f} eV angstrom")
print("every check passed")
```

Printed output:

```
hbar^2/m = 7.61996 eV angstrom^2
a = 4.0 angstrom, w = 0.6 angstrom, V1 = 1.0 eV, D = -2.0 eV, q = 0.6
plane waves: 25; zone boundary pi/a = 0.78540 1/angstrom
Worked state: band 2, k = 0.5 1/angstrom
n, kappa (1/angstrom), c, b, db/dk (angstrom):
 -3  -4.21239   0.00118  0.02990   0.04535
 -2  -2.64159   0.04759  0.20766   0.19748
 -1  -1.07080   0.87258  0.59322   0.22868
  0   0.50000  -0.45988  0.69712  -0.12548
  1   2.07080  -0.01230  0.33700  -0.25123
  2   3.64159   0.00107  0.06702  -0.08786
  3   5.21239   0.00006  0.00548  -0.01029
eps = 4.21625 eV
B = 0.20288, Bdot = 0.26969 angstrom
sum of c^2 = 0.97530, q B^2 = 0.02470
D - eps q = -4.52975 eV
momentum part        = -5.44998 eV angstrom
D part of dH/dk      = -0.21887 eV angstrom
-eps dS/dk part      = -0.27684 eV angstrom
velocity, formula    = -5.94569 eV angstrom
slope of eigenvalue  = -5.94569 eV angstrom
real-space velocity  = -5.94569 eV angstrom
same, origin moved 1.7 angstrom = -5.94569 eV angstrom
velocity / hbar      = -903.3 km/s
without dS/dk        = -5.66885 eV angstrom
largest real-space residual = 5.9e-09 eV angstrom^-1/2
Potential raised by 5.0 eV: eps = 9.21625 eV, D = 1.00 eV
 momentum, D, -eps dS parts = -5.44998, 0.10943, -0.60514 eV angstrom
 sum = -5.94569, without dS/dk = -5.34055 eV angstrom
band, k (1/angstrom), eps (eV), momentum part, projector part,
  velocity, slope of eigenvalue (eV angstrom):
 1 0.2  -1.03906   0.84763   0.04823   0.89586   0.89586
 1 0.5  -0.62445   1.55049   0.09769   1.64818   1.64818
 1 0.7  -0.35255   0.74889   0.04982   0.79871   0.79871
 2 0.2   6.56823  -8.59541  -0.77463  -9.37003  -9.37003
 2 0.5   4.21625  -5.44998  -0.49571  -5.94569  -5.94569
 2 0.7   3.38445  -1.91931  -0.17235  -2.09167  -2.09167
band 1: integral of velocity from 0 to pi/a = 0.81271 eV, energy difference = 0.81271 eV
band 2: integral of velocity from 0 to pi/a = -4.90783 eV, energy difference = -4.90783 eV
Three plane waves, band 2, k = 0.5 1/angstrom: eps = 4.26720 eV
 formula = -5.97514, slope = -5.97514 eV angstrom
every check passed
```
